# Third-order bounds on the bulk modulus of a two-phase composite

## Statement

Two isotropic, perfectly bonded phases have bulk moduli $K_1\neq K_2$, shear moduli $G_1>G_2>0$ and volume fractions $f_1+f_2=1$. The composite is three-dimensional, linear elastic, statistically homogeneous and isotropic. Angle brackets are volume averages, $\mathbf a:\mathbf b=a_{ij}b_{ij}$, and $\chi_1$ is 1 in phase 1 and 0 in phase 2. Define

$$\Lambda(T)=\left[\frac{f_1}{K_1+\tfrac43T}+\frac{f_2}{K_2+\tfrac43T}\right]^{-1}-\tfrac43T .$$

The effective bulk modulus $K_*$ obeys the Beran–Molyneux bounds, here in Milton's form:

$$\Lambda(T_-)\le K_*\le\Lambda(T_+),\qquad T_-=\left(\frac{\zeta_1}{G_1}+\frac{\zeta_2}{G_2}\right)^{-1},\qquad T_+=\zeta_1G_1+\zeta_2G_2 .$$

The weights satisfy $\zeta_1,\zeta_2\ge0$ and $\zeta_1+\zeta_2=1$, and they come from the three-point correlation function. The Hashin–Shtrikman bounds are $\Lambda(G_2)$ and $\Lambda(G_1)$.

In a symmetric cell material, space is divided into cells and each cell is given phase 1 with probability $f_1$, independently of the others. If the cells are spheres of a range of sizes that fill space up to zero volume, then $\zeta_1=f_1$.

**Model.** A two-phase dielectric layer, taken as thick compared with its spherical cells, has $f_1=0.2$ and the assumed moduli $K_1=200$ GPa, $G_1=120$ GPa, $K_2=40$ GPa and $G_2=20$ GPa. The bounds give

$$51.52\ \text{GPa}\le K_*\le 53.49\ \text{GPa}.$$

## A wrong attempt

**This attempt is wrong, and so is its answer.**

The Hashin–Shtrikman bounds use $f_1$ alone. The two-point function

$$\langle\chi_1(\mathbf x)\chi_1(\mathbf x+\mathbf r)\rangle=f_1^2+f_1f_2\,p(r),\qquad p(0)=1,$$

is further information, so it should narrow them for every isotropic medium.

1. Let $\eta=\chi_1-f_1$ and let $\phi$ solve $\nabla^2\phi=\eta$. The strain $\nabla\nabla\phi$ has dilation $\eta$ and deviator $\mathbf d=\nabla\nabla\phi-\tfrac13\eta\mathbf I$.
2. The two-point function gives $\langle\mathbf d:\mathbf d\rangle=\tfrac23\langle\eta^2\rangle=\tfrac23f_1f_2$.
3. Hence $\mathbf d:\mathbf d$ averages to $\tfrac23\eta^2$ in each phase, which is $\tfrac23f_2^2$ in phase 1 and $\tfrac23f_1^2$ in phase 2.
4. The share of the squared deviator that lies in phase 1 is
$$\zeta_1=\frac{f_1f_2^2}{f_1f_2^2+f_2f_1^2}=f_2 .$$
5. With $\zeta_1=f_2$ the model layer has $55.48\ \text{GPa}\le K_*\le58.41\ \text{GPa}$. This lies strictly inside the Hashin–Shtrikman interval, apparently without any three-point information.

## The symptom

The attempt claims its interval for every isotropic medium with the given $f_1$. Coated spheres contradict it.

Take a sphere of outer radius 1 with a core of phase 1, of volume fraction $f_1$, and a shell of phase 2. Impose the radial displacement $u(1)=1$. The displacement is $\gamma r$ in the core and $\alpha r+\beta/r^2$ in the shell. Continuity of displacement and radial stress, with the outer condition, requires

$$\gamma=\alpha+\frac{\beta}{f_1},\qquad 3K_1\gamma=3K_2\alpha-\frac{4G_2\beta}{f_1},\qquad \alpha+\beta=1 .$$

The outer radial stress is $3K_c$ with $K_c=K_2\alpha-\tfrac43G_2\beta$. Solving the three equations gives

$$K_c=\Lambda(G_2).$$

A surrounding medium of bulk modulus $K_c$ in uniform dilation is therefore undisturbed by the sphere. Scaled copies can replace that medium until they fill space, so the assemblage has $K_*=\Lambda(G_2)$. For the moduli and fractions of the model this is $50.96$ GPa, below the interval of the attempt. With phase 2 in the core and phase 1 in the shell, the same argument gives $K_*=\Lambda(G_1)$, or $59.51$ GPa, above that interval.

At $f_1=f_2=\tfrac12$ the contradiction reaches the premise itself. Exchanging the phases of a coated-sphere assemblage turns $\eta$ into $-\eta$. Both $f_1$ and the two-point function stay the same, yet $K_*$ moves from one Hashin–Shtrikman bound to the other. Any bounds computed from these two data must contain both values, so for this two-point function they cannot be narrower than Hashin–Shtrikman.

## The faulty line

Step 3 is at fault. Step 2 equates two averages over the whole volume, and step 3 applies the equality within each phase.

A single spherical cell of radius $a$ shows the difference. Let $\nabla^2N=1$ inside it and $\nabla^2N=0$ outside, with $\nabla N\to0$ far away. Up to a constant inside,

$$N=\frac{r^2}{6}\quad(r<a),\qquad N=-\frac{a^3}{3r}\quad(r>a).$$

Inside, $\nabla\nabla N=\tfrac13\mathbf I$ and the deviator $\mathbf D$ vanishes. Outside, $\mathbf D:\mathbf D=2a^6/(3r^6)$, so

$$\int_{r>a}\mathbf D:\mathbf D\,dV=\int_a^\infty\frac{2a^6}{3r^6}\,4\pi r^2\,dr=\frac23\cdot\frac{4\pi a^3}{3}.$$

The factor $\tfrac23$ holds for the total, but all of the squared deviator lies outside the cell that produces it. Where it falls relative to the phases is a separate datum:

$$\zeta_i=\frac{\langle\chi_i\,\mathbf d:\mathbf d\rangle}{\langle\mathbf d:\mathbf d\rangle}.$$

Since $\mathbf d$ is linear in $\eta$, the numerator averages products of the phase indicator at three points. This is where the three-point function enters.

## Mended derivation

**Global average.** For a Fourier component with unit wave vector $\mathbf n$, $\nabla\nabla\phi$ has the amplitude $n_in_j\hat\eta$. Because $(n_in_j-\tfrac13\delta_{ij})(n_in_j-\tfrac13\delta_{ij})=\tfrac23$, step 2 is right: $\langle\mathbf d:\mathbf d\rangle=\tfrac23f_1f_2$. The two-point function has contributed through $p(0)=1$, and its dependence on $r$ has dropped out.

**Upper bound.** Take the trial strain $\tfrac13\mathbf I+c\nabla\nabla\phi$, whose mean dilation is 1. Its dilation is $1+c\eta$ and its deviator is $c\,\mathbf d$. The principle of minimum potential energy gives

$$K_*\le\langle K(1+c\eta)^2\rangle+2c^2\langle G\,\mathbf d:\mathbf d\rangle .$$

With $\langle K\eta\rangle=f_1f_2(K_1-K_2)$ and $\langle K\eta^2\rangle=f_1f_2(f_2K_1+f_1K_2)$, the right-hand side is

$$\langle K\rangle+2cf_1f_2(K_1-K_2)+c^2f_1f_2\left(f_2K_1+f_1K_2+\tfrac43T_+\right).$$

Its minimum over $c$ is

$$\langle K\rangle-\frac{f_1f_2(K_1-K_2)^2}{f_2K_1+f_1K_2+\tfrac43T_+}=\Lambda(T_+).$$

**Lower bound.** The trial stress $\mathbf I+b(\nabla\nabla\phi-\eta\mathbf I)$ is free of divergence, because $\partial_j\partial_i\partial_j\phi=\partial_i\eta$. Its mean is $\mathbf I$, its isotropic part is $(1-\tfrac23b\eta)\mathbf I$ and its deviator is $b\,\mathbf d$. The principle of minimum complementary energy gives

$$\frac1{K_*}\le\left\langle\frac{(1-\tfrac23b\eta)^2}{K}\right\rangle+\frac{b^2}{2}\left\langle\frac{\mathbf d:\mathbf d}{G}\right\rangle .$$

The last term equals $b^2f_1f_2/(3T_-)$. Minimising over $b$ yields

$$\frac1{K_*}\le\left\langle\frac1K\right\rangle-\frac{f_1f_2(1/K_1-1/K_2)^2}{f_2/K_1+f_1/K_2+3/(4T_-)}=\frac1{\Lambda(T_-)} .$$

**Relation to Hashin–Shtrikman.** The subtracted form of $\Lambda$ shows that it increases with $T$. Since $G_2\le T_-\le T_+\le G_1$, the new interval lies within the Hashin–Shtrikman interval.

**Order in the contrast.** Write $K_i=K+t\kappa_i$ and $G_i=G+t\gamma_i$ with a small parameter $t$ and fixed geometry. Both bounds then expand as

$$\langle K\rangle-\frac{3f_1f_2(K_1-K_2)^2}{3K+4G}+t^3\,\frac{f_1f_2(\kappa_1-\kappa_2)^2\left[f_2\kappa_1+f_1\kappa_2+\tfrac43(\zeta_1\gamma_1+\zeta_2\gamma_2)\right]}{(K+\tfrac43G)^2}+O(t^4).$$

As $K_*$ lies between them, it has the same expansion. To second order it depends on the geometry through $f_1$ alone; $\zeta_1$ first appears at third order.

**Spherical cells.** Number the cells by $m$ and write $\eta=\sum_m\xi_m\chi^{(m)}$, where $\chi^{(m)}$ is 1 in cell $m$ and 0 elsewhere. The $\xi_m$ are independent; each is $f_2$ with probability $f_1$ and $-f_1$ with probability $f_2$. By linearity

$$\mathbf d(\mathbf x)=\sum_m\xi_m\mathbf D^{(m)}(\mathbf x),$$

with $\mathbf D^{(m)}$ the single-sphere deviator found above. It vanishes inside cell $m$. At a point in cell $m$, $\mathbf d$ therefore depends on the phases of the other cells and is independent of the phase of cell $m$. Averaging over the phase assignments gives

$$\langle\chi_1\,\mathbf d:\mathbf d\rangle=f_1\langle\mathbf d:\mathbf d\rangle,\qquad\text{so}\qquad \zeta_1=f_1 .$$

## Size of the error

For the model layer, $\zeta_1$ should be $0.2$, and the attempt used $0.80$. The consequences are:

| Choice of $T$ | Lower bound (GPa) | Upper bound (GPa) |
|---|---|---|
| Hashin–Shtrikman, $T=G_2$ and $T=G_1$ | 50.96 | 59.51 |
| Wrong attempt, $\zeta_1=f_2$ | 55.48 | 58.41 |
| Spherical cells, $\zeta_1=f_1$ | 51.52 | 53.49 |

The wrong interval lies wholly above the right one, with a gap of $1.99$ GPa between them. Every value it allows is therefore excluded for this layer. Its midpoint is too high by $4.44$ GPa, which is $8.5$ % of the right midpoint. The valid third-order interval has $0.23$ times the width of the Hashin–Shtrikman interval, and that narrowing comes from the three-point parameter $\zeta_1$.